# Apparent conductance of a perfect atomic contact with series resistance

## Problem

A silver filament in a resistive memory cell has been thinned until a single conducting channel joins its two halves. The channel is perfect: an electron of either spin that enters it is transmitted with probability 1. The access line adds an ohmic resistance $R_s=500\ \Omega$ in series. The cell is read at a total voltage $V=20$ mV and a temperature of 300 K.

(a) Show that the contact alone has the conductance $G_0=2e^2/h$.

(b) Show that the conductance inferred from the total voltage and the current is about $0.963\,G_0$.

(c) Does the number 0.963 mean that 3.7% of the electrons are reflected by the contact?

Here $e>0$ is the elementary charge, and $I$ and all voltages are magnitudes. The two filament halves act as reservoirs: each emits electrons with a Fermi distribution and absorbs those that arrive. The line resistance lies outside these reservoirs, so far away that electron waves scattered in the line do not return to the contact with a definite phase. Voltages may then be added as in an ordinary circuit.

## Hints

1. An electron in a running-wave state of a channel of length $L$ passes a given cross-section $v/L$ times per second. Which reservoir fills the states moving to the right, and which fills those moving to the left?
2. Turn the sum over wave numbers into an integral over energy. What happens to the velocity?
3. The contact and the line carry the same current, but neither has the full voltage across it. Which quantities add: conductances or resistances?
4. For part (c), write down the reading for a contact of transmission $\tau$ with no series resistance, and compare.

## Solution

### (a) The contact alone

Let the channel have length $L$ and running-wave states spaced by $2\pi/L$ in wave number $k$. An occupied state with velocity $v$ carries the current $ev/L$. States moving to the right come from the left reservoir and are occupied with probability $f_L(E)$. States moving to the left come from the right reservoir and are occupied with probability $f_R(E)$. This assignment uses perfect transmission: no electron is turned back and mixed into the opposite stream.

At each energy the two streams have equal speeds, so their currents subtract. With a factor 2 for spin,

$$
I=\frac{2e}{L}\sum_{k>0}v(k)\,[f_L(E_k)-f_R(E_k)] .
$$

The real neck is short, but because it transmits perfectly it may be replaced by a long channel that carries the same current at each energy. In a long channel the levels are spaced much more finely than $k_BT$, and the sum becomes an integral, $\sum_{k>0}\to (L/2\pi)\int_0^\infty dk$. The length cancels:

$$
I=\frac{2e}{2\pi}\int_0^\infty v(k)\,[f_L-f_R]\,dk .
$$

The group velocity is $v=(1/\hbar)\,dE/dk$, so $v\,dk=dE/\hbar$. Since $2\pi\hbar=h$,

$$
I=\frac{2e}{h}\int_{E_b}^{\infty}[f_L(E)-f_R(E)]\,dE ,
$$

where $E_b$ is the bottom of the channel. Fast states carry more current each, but there are fewer of them per unit energy, and in one dimension the two factors cancel. This is why no property of silver remains in the result.

To do the integral, write $f(E)=1/[e^{(E-\mu)/k_BT}+1]$. The derivative of $-k_BT\ln[1+e^{(\mu-E)/k_BT}]$ with respect to $E$ is $f(E)$, and this function vanishes at $E\to\infty$. Therefore

$$
\int_{E_b}^{\infty}f\,dE=k_BT\ln\!\left[1+e^{(\mu-E_b)/k_BT}\right]
=\mu-E_b+k_BT\ln\!\left[1+e^{-(\mu-E_b)/k_BT}\right].
$$

The last form follows by taking the large exponential out of the logarithm. If the channel bottom lies many $k_BT$ below both chemical potentials, the last term is exponentially small. Subtracting the two reservoirs then leaves $\mu_L-\mu_R=eV_c$, where $V_c$ is the voltage across the contact. Hence

$$
I=\frac{2e}{h}\,eV_c=G_0V_c,\qquad G_0=\frac{2e^2}{h}.
$$

Temperature has dropped out: heating blurs both Fermi edges equally and leaves the area between them unchanged. The result fails if the channel bottom comes within a few $k_BT$ of the Fermi level, or if the transmission differs from 1 in the energy range where $f_L$ and $f_R$ differ.

Numerically, $G_0=77.481\ \mu\mathrm{S}$, so the contact has the resistance

$$
R_0=\frac{1}{G_0}=\frac{h}{2e^2}=12906.4\ \Omega .
$$

A perfect channel thus has a resistance although nothing scatters inside it. A finite voltage is needed because a single channel can accept only a limited current from the reservoirs. This resistance already includes the connection between channel and reservoirs, which must not be counted again in $R_s$.

### (b) The contact with its access line

The same current $I$ flows through the contact and the line. The total voltage is the sum of the two drops:

$$
V=V_c+IR_s=IR_0+IR_s=I(R_0+R_s).
$$

The apparent conductance is the current divided by the total voltage,

$$
G_{\rm app}=\frac{I}{V}=\frac{1}{R_0+R_s}.
$$

Divide by $G_0=1/R_0$, and then divide numerator and denominator by $R_0$:

$$
\frac{G_{\rm app}}{G_0}=\frac{R_0}{R_0+R_s}=\frac{1}{1+g},\qquad g=\frac{R_s}{R_0}=G_0R_s .
$$

With the given resistance,

$$
\frac{G_{\rm app}}{G_0}=\frac{12906.4}{12906.4+500}=\frac{12906.4}{13406.4}=0.9627\approx0.963 ,
$$

which was to be shown. In ordinary units $G_{\rm app}=74.59\ \mu\mathrm{S}$.

The current is $I=20\ \mathrm{mV}/13406.4\ \Omega=1.492\ \mu\mathrm{A}$. The contact receives 19.254 mV and the line 0.746 mV. The ratio $V_c/V$ is again 0.9627, because the contact's share of the voltage is $R_0/(R_0+R_s)$. The reading is low because the contact does not receive the full voltage by which the current is divided.

As a numerical test, the current was also computed from the explicit sum over $k$, and $V_c$ was found by requiring equal currents in contact and line. For the same 20 mV, 300 K and 500 Ω this gives 0.96270, in agreement with the formula. The numerical output follows this text.

Since $g=0.03874$ is small, one may try the estimate $1-g=0.96126$. It is slightly low, and the difference can be found without a series:

$$
\frac{1}{1+g}-(1-g)=\frac{1-(1-g)(1+g)}{1+g}=\frac{g^2}{1+g}.
$$

This is positive and of second order in $g$. Here it equals 0.0014, enough to change the third decimal from 0.963 to 0.961.

Two limits help to judge the formula. For $R_s\ll R_0$ the ratio tends to 1 and the contact is seen as it is. For $R_s\gg R_0$ the apparent conductance tends to $1/R_s$, and the reading says almost nothing about the contact.

### (c) What the number does not mean

The transmission was set to 1 at the start and is still 1. The missing 3.7% is a voltage share, not a reflection probability.

The reading alone cannot show this. Suppose the contact has a transmission $\tau$ that is constant over the relevant energies. Both streams in part (a) are then weakened by the factor $\tau$. What is reflected returns to its own reservoir and adds nothing to the net current, so the contact conductance is $\tau G_0$ and its resistance is $R_0/\tau$. In series with $R_s$,

$$
\frac{G_{\rm app}}{G_0}=\frac{R_0}{R_0/\tau+R_s}=\frac{1}{1/\tau+g}.
$$

One reading fixes the sum $1/\tau+g$ and not its two parts. A perfect contact with 500 Ω in series and a contact with $\tau=0.9627$ and no series resistance give the same value. Separating them takes a second piece of information.

## Variation 1: using the second plateau

*The filament thickens until two perfect channels conduct, while the access line stays the same. What is the new reading, and can $R_s$ be found from the two readings?*

Parallel channels add their conductances, so $N$ perfect channels have the resistance $R_0/N$. Therefore

$$
\frac{G_{\rm app}}{G_0}=\frac{R_0}{R_0/N+R_s}=\frac{N}{1+Ng}.
$$

For $N=1,2,3$ this gives 0.963, 1.856 and 2.688. The second value is less than twice the first, which would be 1.925: a larger current loses more voltage in the line. The distance between neighbouring plateaus is

$$
\frac{N+1}{1+(N+1)g}-\frac{N}{1+Ng}
=\frac{(N+1)(1+Ng)-N[1+(N+1)g]}{[1+Ng][1+(N+1)g]}
=\frac{1}{[1+Ng][1+(N+1)g]} ,
$$

because the terms $N(N+1)g$ in the numerator cancel. The steps shrink as $N$ grows.

Now use total resistances. The two readings are

$$
R_1=R_0+R_s,\qquad R_2=\tfrac12R_0+R_s .
$$

Doubling the second and subtracting the first removes $R_0$:

$$
2R_2-R_1=R_0+2R_s-R_0-R_s=R_s .
$$

With the numbers of the example, $2\times6953.2\ \Omega-13406.4\ \Omega=500.0\ \Omega$.

The method needs less than perfect channels. If every channel has the same transmission $\tau$, then $R_0$ is replaced by $R_0/\tau$ in both readings and still cancels. One can then find $\tau=R_0/(R_1-R_s)$. What is needed is that the contact conductance doubles exactly while $R_s$ stays fixed. This is a strict condition for a real contact: if the first channel is perfect but the second has transmission 0.97, the same formula gives about 697 Ω instead of 500 Ω. The method is also sensitive to error: if $R_2$ is wrong by 1%, or about 70 Ω, the inferred $R_s$ is wrong by about 140 Ω.

## Variation 2: a less ideal cell

*By how much does the reading change if the contact reflects 3% of the electrons, or if a second, closed channel lets some electrons tunnel through?*

Let the contact conductance be $xG_0$. The argument of part (b), with $R_0/x$ in place of $R_0$, gives

$$
\frac{G_{\rm app}}{G_0}=\frac{x}{1+xg}.
$$

**Reflection.** With $x=0.97$ and $R_s$ still 500 Ω, the ratio is $0.97/(1+0.97\times0.03874)=0.935$. This is 0.028 below the ideal reading, a shift comparable with that caused by the line itself.

**Tunnelling.** Let the next channel open at an energy $\Delta=1$ eV above the Fermi level, in a neck of length $\ell=0.5$ nm. Model the neck as a rectangular barrier for an electron of free mass $m$. The wave number is $q$ on both sides, and inside the barrier the wave decays with $\kappa=\sqrt{2m\Delta}/\hbar=5.123\ \mathrm{nm}^{-1}$.

Beyond the barrier the wave is $t\,e^{iq(z-\ell)}$, so at $z=\ell$ its value is $t$ and its slope is $iqt$. The solution inside with this value and slope is

$$
\psi(z)=t\left[\cosh\kappa(z-\ell)+\frac{iq}{\kappa}\sinh\kappa(z-\ell)\right].
$$

In front of the barrier $\psi=e^{iqz}+r\,e^{-iqz}$. At $z=0$ this gives $\psi=1+r$ and $\psi'=iq(1-r)$, so $\psi(0)+\psi'(0)/(iq)=2$. Inserting the inner solution, with $C=\cosh\kappa\ell$ and $S=\sinh\kappa\ell$,

$$
2=t\left[\left(C-\frac{iq}{\kappa}S\right)+\left(C+\frac{i\kappa}{q}S\right)\right]
=t\left[2C+i\left(\frac{\kappa}{q}-\frac{q}{\kappa}\right)S\right].
$$

Taking the squared modulus and dividing by $4|t|^2$,

$$
\frac{1}{|t|^2}=C^2+\frac14\left(\frac{\kappa}{q}-\frac{q}{\kappa}\right)^2S^2\ \ge\ C^2 .
$$

The transmission is therefore at most $1/\cosh^2\kappa\ell$, reached when $q=\kappa$. Here $\kappa\ell=2.56$ and the bound is 0.0235. If this channel simply adds to the perfect one, the rectangular model gives an $x$ of at most about 1.024 and a reading of at most about 0.985, which is 0.022 above the ideal value. This is not a limit for every neck: a rounded barrier of the same height and total length can transmit several times more. Thermal excitation over the barrier is negligible by comparison: its factor $e^{-\Delta/k_BT}$ is $1.6\times10^{-17}$ at 300 K.

## The model beside a real cell

The chosen values are round ones. A line resistance of a few hundred ohms is plausible for a simple test cell, but a selection transistor can add kilohms, and the correction is then no longer small. A cell may also be read at a voltage above the 20 mV used here. The ideal ratio does not depend on voltage as long as the channel bottom stays many $k_BT$ below both chemical potentials, but a larger voltage gives electrons more energy to lose to lattice vibrations, which can cause backscattering. Perfect transmission is not guaranteed either, since it depends on how the atoms at the neck are arranged; Variation 2 shows what 3% reflection does. Two further changes, each made alone with a perfect channel, are smaller. A leak of 1 MΩ through the oxide beside the contact raises the reading by 0.012. Warming the line from 300 K to 358 K, with a rough metallic coefficient of 0.004 per kelvin, raises $R_s$ to 616 Ω and lowers the reading by 0.008. All these shifts exceed one unit in the third decimal, so the 3 in 0.963 belongs to the ideal circuit and should not be expected of an individual cell.

## Table of computed values

```
Series resistance Rs = 500 ohm
Read voltage V = 20.0 mV
Temperature = 300 K
Conductance quantum G0 = 77.481 uS
Contact resistance R0 = 12906.4 ohm
Total resistance R0 + Rs = 13406.4 ohm
g = G0 Rs = 0.03874 (no unit)
G_app/G0, formula = 0.96270 (no unit)
G_app/G0, k sum and circuit = 0.96270 (no unit)
First-order estimate 1 - g = 0.96126 (no unit)
Apparent conductance G_app = 74.591 uS
Current I = 1.4918 uA
Voltage across contact Vc = 19.254 mV
Voltage across Rs = 0.746 mV
G_app/G0 for 1 channel(s) = 0.9627 (no unit)
G_app/G0 for 2 channel(s) = 1.8562 (no unit)
G_app/G0 for 3 channel(s) = 2.6876 (no unit)
Twice the one-channel ratio = 1.9254 (no unit)
Total resistance, one channel R1 = 13406.4 ohm
Total resistance, two channels R2 = 6953.2 ohm
Recovered 2 R2 - R1 = 500.0 ohm
Neglected effects, each alone:
Contact transmission assumed = 0.97 (no unit)
  G_app/G0 = 0.9349, shift -0.0278
Closed channel above Fermi level = 1.0 eV
Neck length = 0.5 nm
Decay constant kappa = 5.123 1/nm
Largest tunnelling transmission = 0.0235 (no unit)
  G_app/G0 = 0.9845, shift +0.0218
Thermal opening factor = 1.6e-17 (no unit)
Oxide leak resistance = 1.0 Mohm
  G_app/G0 = 0.9747, shift +0.0120
Hot line temperature = 358.15 K
Line temperature coefficient = 0.004 1/K
Hot line resistance = 616.3 ohm
  G_app/G0 = 0.9544, shift -0.0083
```
